## How do width, thickness and doping change the potential and the corners of a depleted nanosheet?

**Question.** I have an n-type silicon nanosheet, 30 nm wide and 10 nm thick, with gate all around and 10¹⁹ donors per cm³. Suppose it is fully depleted. What happens to the centre-to-surface potential difference if I change one thing at a time: double the width, cut the width until the section is square, halve the thickness, or halve the doping? And which of these changes affect the corners?

---

**Answer.** Take a long channel, so that the potential $\psi$ varies in the cross-section alone. Let the donor density $N$ be uniform, and neglect mobile charge. With $x$ along the width $W$, $y$ along the thickness $t$ and the origin at the centre,

$$\nabla^2\psi=-\frac{qN}{\varepsilon}.$$

First hold the whole surface at one potential $\psi_s$. A parabola across $t$ satisfies Poisson's equation and the condition on the wide faces. Subtracting its Fourier series, continued harmonically in $x$, also fixes the side faces:

$$\psi-\psi_s=\frac{qN}{\varepsilon}\left[\frac{t^2}{8}-\frac{y^2}{2}-\frac{4t^2}{\pi^3}\sum_{n\ \text{odd}}\frac{(-1)^{(n-1)/2}}{n^3}\frac{\cosh(n\pi x/t)}{\cosh(n\pi W/2t)}\cos\frac{n\pi y}{t}\right].$$

At the centre this gives

$$\psi_0-\psi_s=\frac{qNt^2}{8\varepsilon}\left[1-\frac{32}{\pi^3}\sum_{n\ \text{odd}}\frac{(-1)^{(n-1)/2}}{n^3\cosh(n\pi W/2t)}\right].$$

The centre is positive relative to the surface because the donors are positive.

### Predictions before calculating

**Double the width: a small rise.** Moving the side faces outwards replaces $\psi_s$ at their old positions by a higher potential, so the maximum principle raises the centre. The ceiling is the wide-sheet value $qNt^2/8\varepsilon$. The original sheet is already within 1.9 % of it.

**Make the section square: a large fall.** At the centre of a square, symmetry splits the curvature $-qN/\varepsilon$ equally between $x$ and $y$. A parabola with half the curvature would give half the wide-sheet value, which serves as an estimate.

**Halve the thickness: a fall to slightly more than a quarter.** The prefactor drops by four, but $W/t$ doubles, so the bracket grows a little.

**Halve the doping: exactly half.** The equation is linear in $N$.

### What the surface field does

Differentiating at the middle of a wide face gives the outward field

$$E_f=\frac{qNt}{2\varepsilon}\left[1-\frac{8}{\pi^2}\sum_{n\ \text{odd}}\frac{1}{n^2\cosh(n\pi W/2t)}\right].$$

At a corner the field is zero: $\psi$ is constant along both perpendicular faces, so both components of its gradient vanish.

Model the oxide as a capacitance $C$ per area, assumed to be 0.03 F/m². Keeping the surface equipotential then requires an oxide drop $V_f=\varepsilon E_f/C$ at mid-face and none at the corner.

### Calculation

With the compiled static dielectric constant 11.7 (Ioffe Institute, 300 K):

| Case | $\psi_0-\psi_s$ (mV) | Relative to original | $V_f$ (mV) | Relative to original |
|---|---:|---:|---:|---:|
| Original | 190 | 1 | 263 | 1 |
| Width 60 nm | 193 | 1.02 | 267 | 1.01 |
| Width 10 nm | 114 | 0.601 | 180 | 0.685 |
| Thickness 5 nm | 48.3 | 0.255 | 133 | 0.507 |
| Donors 5 × 10¹⁸ cm⁻³ | 94.9 | 0.500 | 132 | 0.500 |

All four signs agree with the predictions. The square has $\psi_0-\psi_s=$ 0.0737 $qNt^2/\varepsilon$, which is 0.589 of the wide-sheet value rather than the estimated half.

### Which part inverts first?

A real gate has one potential, so the surface need not be equipotential. Let $\phi_g$ be the gate potential including the flat-band shift. At the surface, with outward normal $n$,

$$C(\psi-\phi_g)=-\varepsilon\,\frac{\partial\psi}{\partial n}.$$

The positive donor charge makes $\psi>\phi_g$. Now follow $v=\partial\psi/\partial x$ in the half $x>0$:

- $v$ is harmonic, and zero at $x=0$ by symmetry.
- $v$ is negative on the side face, where the field points outwards.
- On the wide faces, $Cv=-\varepsilon\,\partial v/\partial n$, which forbids a positive maximum there.

By the maximum principle and Hopf's lemma, $v<0$ for $x>0$. The same argument works along $y$. The corners therefore have the lowest potential and the smallest oxide drop, although with finite $C$ that drop is no longer zero.

Inversion of this n-type body means holes. With Boltzmann statistics and one hole quasi-Fermi level across the section, their density varies as $e^{-q\psi/k_BT}$, so **the corners invert first**.

Linearity settles the effect of doping. At fixed geometry and $C$, the potential difference between mid-face and corner is proportional to $N$. Halving the doping halves that difference, and the corner-to-mid-face ratio of hole densities becomes its square root. The corners still lead, but by less.